# Image-force lowering at a two-dimensional contact and its first correction: test program

```python
"""Image-force lowering of a metal-semiconductor barrier.

Result under test: U(x) = -A/(4x) - F*x has its maximum at
x_m = sqrt(A/(4F)), where the barrier is lowered by sqrt(A*F).
x: distance from metal (nm); F: force from the field (eV/nm);
A = e^2/(4 pi eps0 eps_r) (eV nm). The program also sizes sheet
screening, fast permittivity, field decay and tunnelling.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import struve, y0

# Inputs: round model values and rough values for MoS2 in silicon dioxide
field = 0.1                # V/nm, numerically also eV/nm for one electron
eps_r = 4.0
eps_fast = 2.1
temperature = 300.0        # K
mass_ratio = 0.5
barrier = 0.5              # eV above the metal Fermi level
layer_thickness = 0.65     # nm
lattice_constant = 0.32    # nm
sheet_length_vacuum = 4.0  # nm
plane_mismatch = 0.1       # nm
phonon_energy = 0.06       # eV
breakdown_field = 10.0     # MV/cm
metal_bottom = -5.0        # eV relative to the Fermi level

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
A = coulomb / eps_r
kT = const.k * temperature / const.e
mass = mass_ratio * const.m_e
hbar2_over_m = const.hbar**2 / mass / const.e * 1e18      # eV nm^2

x_m = np.sqrt(A / (4 * field))
lowering = np.sqrt(A * field)


# Surface charge per unit test charge; it must cancel the potential in the metal
def surface_charge(rho, x):
    return -x / (2 * np.pi * (rho**2 + x**2)**1.5)


def induced_potential(x, distance):
    return quad(lambda r: 2 * np.pi * r * surface_charge(r, x)
                / np.sqrt(r**2 + distance**2), 0, np.inf,
                epsabs=1e-11, epsrel=1e-10)[0]


for depth in (0.2, 0.7, 2.0):
    assert abs(induced_potential(0.95, depth) + 1 / (0.95 + depth)) < 1e-7


def attraction(x):
    return -A * quad(lambda r: 2 * np.pi * r * surface_charge(r, x)
                     * x / (r**2 + x**2)**1.5, 0, np.inf,
                     epsabs=1e-11, epsrel=1e-10)[0]


for x in (0.5, 0.95, 2.0):
    assert abs(attraction(x) / (A / (4 * x**2)) - 1) < 1e-7
work = quad(attraction, x_m, np.inf, epsabs=1e-8, epsrel=1e-7)[0]
assert abs(work / (A / (4 * x_m)) - 1) < 1e-5


def find_top(loss, upper=8.0):
    found = minimize_scalar(loss, bounds=(0.05, upper), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, found.fun


# The charge energy is half its induced potential energy
x_numeric, lowering_numeric = find_top(
    lambda x: -0.5 * A * induced_potential(x, x) + field * x)
assert abs(x_numeric - x_m) < 1e-4
assert abs(lowering_numeric - lowering) < 1e-7

# Lowering with a polarizable sheet meeting the metal wall at right angles
r0 = sheet_length_vacuum / eps_r


def sheet_interaction(r):
    z = r / r0
    return A / r0 * np.pi / 2 * (struve(0, z) - y0(z))


r_test = 2 * x_m
wave_integral = float(mp.quadosc(
    lambda k: mp.besselj(0, k * r_test) / (1 + k * r0),
    [0, mp.inf], omega=r_test))
assert abs(A * wave_integral / sheet_interaction(r_test) - 1) < 1e-5
x_sheet, lowering_sheet = find_top(
    lambda x: 0.5 * sheet_interaction(2 * x) + field * x)

# Other electrostatic corrections
x_fast, lowering_fast = find_top(
    lambda x: coulomb / eps_fast / (4 * x) + field * x)
assert abs(lowering_fast / lowering - np.sqrt(eps_r / eps_fast)) < 1e-6
assert abs(x_fast / x_m - np.sqrt(eps_r / eps_fast)) < 1e-4
_, lowering_shift = find_top(
    lambda x: A / (4 * (x + plane_mismatch)) + field * x)
assert abs(lowering_shift - lowering + field * plane_mismatch) < 1e-8
decay_length = barrier / field
x_decay, lowering_decay = find_top(
    lambda x: A / (4 * x) + barrier * (1 - np.exp(-x / decay_length)))


def field_for_distance(x):
    return A / (4 * x**2)


for target in (layer_thickness, lattice_constant):
    x_check, _ = find_top(
        lambda x: A / (4 * x) + field_for_distance(target) * x)
    assert abs(x_check - target) < 1e-4


# Curvature and semiclassical tunnelling
def linear_profile(x):
    return barrier - A / (4 * x) - field * x


def decaying_profile(x):
    return barrier * np.exp(-x / decay_length) - A / (4 * x)


curvature = A / (2 * x_m**3)
step = 1e-3
curvature_numeric = -(linear_profile(x_m + step) - 2 * linear_profile(x_m)
                      + linear_profile(x_m - step)) / step**2
assert abs(curvature_numeric / curvature - 1) < 1e-4
hbar_omega = np.sqrt(hbar2_over_m * curvature)
crossover = hbar_omega * const.e / (2 * np.pi * const.k)
top = barrier - lowering
nodes, weights = np.polynomial.legendre.leggauss(100)
angles = nodes * np.pi / 2


def action(energy):
    height = barrier - energy
    root = np.sqrt(height**2 - A * field)
    middle, half = height / (2 * field), root / (2 * field)
    x = middle + half * np.sin(angles)
    excess = np.maximum(linear_profile(x) - energy, 0)
    return np.pi / 2 * np.sum(weights * np.sqrt(2 * excess / hbar2_over_m)
                              * half * np.cos(angles))


small = 1e-4
assert abs(action(top - small) * hbar_omega / (np.pi * small) - 1) < 0.01


def semiclassical(energy):
    if energy < top:
        exponent = 2 * action(energy)
    else:
        exponent = -2 * np.pi * (energy - top) / hbar_omega
    return 1 / (1 + np.exp(exponent))


# Direct wave transmission through a sequence of thin constant-potential cells
def wave_transmission(cells, width, energies, left):
    def wave_number(potential):
        return np.sqrt(2 * (energies - potential + 1e-12j) / hbar2_over_m)
    k_left, k_right = wave_number(left), wave_number(cells[-1])
    psi = np.ones_like(k_right)
    slope = 1j * k_right
    for potential in cells[::-1]:
        k = wave_number(potential)
        c, s = np.cos(k * width), np.sin(k * width)
        psi, slope = psi * c - slope * s / k, psi * k * s + slope * c
    incoming = (psi + slope / (1j * k_left)) / 2
    return k_right.real / (k_left.real * np.abs(incoming)**2)


# Check the wave routine on a rectangular barrier
box = np.concatenate((np.full(100, 0.5), np.zeros(20)))
kappa = np.sqrt(2 * 0.3 / hbar2_over_m)
box_exact = 1 / (1 + 0.5**2 * np.sinh(kappa)**2 / (4 * 0.2 * 0.3))
box_wave = wave_transmission(box, 0.01, np.array([0.2]), 0.0)[0]
assert abs(box_wave / box_exact - 1) < 1e-6


def current_summary(energies, transmission, classical_top):
    occupied = 1 / (1 + np.exp(energies / kT))
    flux = occupied * transmission
    total = trapezoid(flux, energies)
    below = trapezoid(np.where(energies < classical_top, flux, 0), energies)
    classical = kT * np.log1p(np.exp(-classical_top / kT))
    return below / total, total / classical


energies = np.linspace(-0.2, 0.8, 1001)
share_wkb, ratio_wkb = current_summary(
    energies, np.array([semiclassical(e) for e in energies]), top)
cell = 0.01
x_linear = np.arange(cell / 2, 12, cell)
cells_linear = np.maximum(linear_profile(x_linear), metal_bottom)
share_wave, ratio_wave = current_summary(
    energies, wave_transmission(cells_linear, cell, energies, metal_bottom), top)
x_long = np.arange(cell / 2, 30, cell)
cells_decay = np.maximum(decaying_profile(x_long), metal_bottom)
energies_decay = np.linspace(0.005, 0.8, 796)
share_decay, ratio_decay = current_summary(
    energies_decay,
    wave_transmission(cells_decay, cell, energies_decay, metal_bottom),
    barrier - lowering_decay)
assert share_wkb > 0.5 and share_wave > 0.5
# The semiclassical form omits reflection at the steep metal-side well
assert abs(share_wkb - share_wave) < 0.1

thermal_speed = np.sqrt(const.k * temperature / mass)
transit_fs = x_m * 1e-9 / thermal_speed * 1e15
phonon_fs = const.h / (phonon_energy * const.e) * 1e15
thermal_wave = const.h / np.sqrt(2 * np.pi * mass * const.k * temperature) * 1e9
field_mv_cm = field * 1e9 / 1e8

print(f"Field: {field:.3f} V/nm = {field_mv_cm:.2f} MV/cm")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Vacuum Coulomb constant: {coulomb:.5f} eV nm")
print(f"Coulomb constant A in dielectric: {A:.5f} eV nm")
print(f"Distance of maximum: {x_m:.4f} nm")
print(f"Barrier lowering: {lowering:.4f} eV")
print(f"Image part at maximum: {A / (4 * x_m):.4f} eV")
print(f"Field part at maximum: {field * x_m:.4f} eV")
print(f"Numerical distance from surface charge: {x_numeric:.4f} nm")
print(f"Numerical lowering from surface charge: {lowering_numeric:.4f} eV")
print(f"Unlowered barrier: {barrier:.3f} eV")
print(f"Lowered barrier: {top:.4f} eV")
print(f"Rough layer thickness: {layer_thickness:.2f} nm")
print(f"Rough lattice constant: {lattice_constant:.2f} nm")
print(f"Maximum distance / layer thickness: {x_m / layer_thickness:.2f}")
print(f"Maximum distance / lattice constant: {x_m / lattice_constant:.2f}")
print(f"Field placing maximum at layer thickness: "
      f"{field_for_distance(layer_thickness):.3f} V/nm")
print(f"Field placing maximum at lattice constant: "
      f"{field_for_distance(lattice_constant):.3f} V/nm")
print(f"Rough sheet screening length in vacuum: {sheet_length_vacuum:.1f} nm")
print(f"Sheet screening length in dielectric: {r0:.2f} nm")
print(f"Sheet-screened maximum distance: {x_sheet:.3f} nm")
print(f"Sheet-screened lowering: {lowering_sheet:.4f} eV")
print(f"Sheet change of lowering: {100 * (lowering_sheet / lowering - 1):.1f} %")
print(f"Rough fast permittivity: {eps_fast:.1f}")
print(f"Fast-permittivity maximum distance: {x_fast:.3f} nm")
print(f"Fast-permittivity lowering: {lowering_fast:.4f} eV")
print(f"Thermal transit time over maximum distance: {transit_fs:.1f} fs")
print(f"Rough oxide phonon energy: {phonon_energy:.3f} eV")
print(f"Oxide phonon period: {phonon_fs:.1f} fs")
print(f"Image-plane mismatch: {plane_mismatch:.2f} nm")
print(f"Lowering with that mismatch: {lowering_shift:.4f} eV")
print(f"Decay length of band bending: {decay_length:.2f} nm")
print(f"Decaying-field maximum distance: {x_decay:.3f} nm")
print(f"Decaying-field lowering: {lowering_decay:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Rough effective mass: {mass_ratio:.2f} electron masses")
print(f"Thermal de Broglie wavelength: {thermal_wave:.2f} nm")
print(f"Barrier-top curvature magnitude: {curvature:.4f} eV/nm^2")
print(f"Barrier-top quantum energy: {hbar_omega:.4f} eV")
print(f"Tunnelling crossover temperature: {crossover:.0f} K")
print(f"Metal band bottom: {metal_bottom:.1f} eV from Fermi level")
print(f"Below-top current share, semiclassical: {100 * share_wkb:.1f} %")
print(f"Below-top current share, wave: {100 * share_wave:.1f} %")
print(f"Below-top share, decaying field, wave: {100 * share_decay:.1f} %")
print(f"Current / classical current, semiclassical: {ratio_wkb:.2f}")
print(f"Current / classical current, wave: {ratio_wave:.2f}")
print(f"Current / classical, decaying field, wave: {ratio_decay:.2f}")
print(f"Rough oxide breakdown field: {breakdown_field:.1f} MV/cm")
print(f"Field / rough breakdown field: {field_mv_cm / breakdown_field:.2f}")
print("success")
```

Printed output:

```
Field: 0.100 V/nm = 1.00 MV/cm
Relative permittivity: 4.0
Vacuum Coulomb constant: 1.43996 eV nm
Coulomb constant A in dielectric: 0.35999 eV nm
Distance of maximum: 0.9487 nm
Barrier lowering: 0.1897 eV
Image part at maximum: 0.0949 eV
Field part at maximum: 0.0949 eV
Numerical distance from surface charge: 0.9487 nm
Numerical lowering from surface charge: 0.1897 eV
Unlowered barrier: 0.500 eV
Lowered barrier: 0.3103 eV
Rough layer thickness: 0.65 nm
Rough lattice constant: 0.32 nm
Maximum distance / layer thickness: 1.46
Maximum distance / lattice constant: 2.96
Field placing maximum at layer thickness: 0.213 V/nm
Field placing maximum at lattice constant: 0.879 V/nm
Rough sheet screening length in vacuum: 4.0 nm
Sheet screening length in dielectric: 1.00 nm
Sheet-screened maximum distance: 0.774 nm
Sheet-screened lowering: 0.1751 eV
Sheet change of lowering: -7.7 %
Rough fast permittivity: 2.1
Fast-permittivity maximum distance: 1.309 nm
Fast-permittivity lowering: 0.2619 eV
Thermal transit time over maximum distance: 9.9 fs
Rough oxide phonon energy: 0.060 eV
Oxide phonon period: 68.9 fs
Image-plane mismatch: 0.10 nm
Lowering with that mismatch: 0.1797 eV
Decay length of band bending: 5.00 nm
Decaying-field maximum distance: 1.054 nm
Decaying-field lowering: 0.1804 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Rough effective mass: 0.50 electron masses
Thermal de Broglie wavelength: 6.09 nm
Barrier-top curvature magnitude: 0.2108 eV/nm^2
Barrier-top quantum energy: 0.1792 eV
Tunnelling crossover temperature: 331 K
Metal band bottom: -5.0 eV from Fermi level
Below-top current share, semiclassical: 92.2 %
Below-top current share, wave: 91.7 %
Below-top share, decaying field, wave: 69.8 %
Current / classical current, semiclassical: 8.66
Current / classical current, wave: 3.25
Current / classical, decaying field, wave: 0.95
Rough oxide breakdown field: 10.0 MV/cm
Field / rough breakdown field: 0.10
success
```
